# Parabolic Growth of a Spherical Crystal Limited by Solute Diffusion, part 2

A spherical crystal of radius \(R\) grows by drawing a dilute solute out of an unbounded matrix. Time is \(t\), distance from the crystal centre \(r\), and the constant diffusion coefficient \(D\); a dot means a time derivative. Concentrations \(c\) count solute units per volume: \(c_s\) in the crystal, \(c_{\rm eq}\) in the matrix at the interface, \(c_\infty\) far away. The basic model assumes fast attachment, no capillarity, and the same volume \(v=1/c_s\) per solute unit in crystal and matrix. The supersaturation is

\[
\Omega=\frac{c_\infty-c_{\rm eq}}{c_s-c_{\rm eq}} .
\]

Lemma 1 gives the diffusion equation and the interface balance,

\[
\frac{\partial c}{\partial t}
=D\left(\frac{\partial^2c}{\partial r^2}
+\frac2r\frac{\partial c}{\partial r}\right),
\qquad
(c_s-c_{\rm eq})\frac{dR}{dt}
=D\left.\frac{\partial c}{\partial r}\right|_{r=R}.
\]

Its volume balance is \(\dot R-u=vc_s\dot R\), where \(u\) is the outward matrix velocity at the interface; here \(u=0\).

Let \(x=r/R\) and \(w=(c-c_{\rm eq})/(c_s-c_{\rm eq})\), with primes for \(d/dx\). Part (a) of the theorem puts the stationary field, \(\Omega-w=\Omega/x\), into the interface balance. From initial radius \(R_0\) this gives the quasi-stationary law \(R^2=R_0^2+2D\Omega t\), and from zero radius the simple law \(R^2=2D\Omega t\). To conserve solute, the stationary field must be cut off at \(x=X\), where

\[
X^2=1+\frac{2(1-\Omega)}{3\Omega}.
\]

The full similarity solution from zero radius has \(R^2=2KDt\) and

\[
\frac{w''}{w'}=-\frac2x-Kx,
\qquad
w'=Kx^{-2}e^{-K(x^2-1)/2}.
\]

Integrating \(w'\) by parts from \(x=1\) to infinity shows that the growth constant \(K\) is the root of

\[
\Omega=F(K)=K\left[1-\sqrt{\frac{\pi K}{2}}\;e^{K/2}\,
\operatorname{erfc}\sqrt{\frac K2}\right],
\]

where \(\operatorname{erfc}z=(2/\sqrt\pi)\int_z^\infty e^{-p^2}dp\). For \(\Omega\to0\),

\[
K=\Omega\left[1+\sqrt{\frac{\pi\Omega}{2}}
+\left(\frac{3\pi}{4}-1\right)\Omega+O(\Omega^{3/2})\right].
\]

The near field adjusts in a time of order \(R^2/D\), whereas the radius changes in a time \(R/\dot R=R^2/(D\Omega)\); their ratio is \(\Omega\).

### Remark 2: why the error is of order \(\sqrt\Omega\)

The ratio of time scales is \(\Omega\), yet the growth constant has a relative correction of order \(\sqrt\Omega\). The outer field accounts for the difference. Integration of \(w'\) from \(x\) to infinity, by the same steps as for \(F\), gives

\[
\Omega-w=Ke^{K/2}\left[\frac{e^{-Kx^2/2}}x
-\sqrt{\frac{\pi K}2}\operatorname{erfc}\left(x\sqrt{\frac K2}\right)\right].
\]

At fixed \(x\) and small \(K\), this is \(K[1/x-\sqrt{\pi K/2}+O(K)]\). The finite extent of the depleted region thus removes a constant from the \(1/x\) deficit. At the surface the deficit must still equal \(\Omega\), which requires \(K(1-\sqrt{\pi K/2})\simeq\Omega\), and \(K\) rises above \(\Omega\) accordingly. Inserting \(K\simeq\Omega(1+\sqrt{\pi\Omega/2})\) gives the near field

\[
w\simeq\Omega\left(1-\frac1x\right)
\left(1+\sqrt{\frac{\pi\Omega}{2}}\right).
\]

To this order the near field keeps its stationary shape, and its amplitude and the flux increase by the same factor.

The full moving-boundary problem was also solved numerically from a finite seed in a uniform matrix, without assuming a similarity form. After the radius had grown at least several hundredfold, the values of \(R^2/(2Dt)\), divided by \(\Omega\), were as follows.

| \(\Omega\) | simulation | root \(K/\Omega\) | \(1+\sqrt{\pi\Omega/2}\) |
|---|---|---|---|
| 0.10000 | 1.5976 | 1.5976 | 1.3963 |
| 0.01968 | 1.2070 | 1.2070 | 1.1758 |
| 0.00200 | 1.0588 | 1.0589 | 1.0560 |

The simulation thus settles on the similarity solution in these three cases. Even at \(\Omega=0.002\), the full \(R^2\) exceeds the simple law by about 6 %. At \(\Omega=0.1\) the excess is 60 %, and the simple law gives little more than the order of magnitude of \(R^2\).

### Example: HfO₂ crystals in a dilute silicate glass

Consider HfO₂ crystals that form in a dilute hafnium silicate glass during an anneal. Such crystals can serve as charge-trapping sites in a memory layer. All parameters are rough assumed values. HfO₂ enters through the density of its formula units, \(c_s=2.80\times10^{22}\ \mathrm{cm^{-3}}\). The far glass has \(c_\infty=6.0\times10^{20}\ \mathrm{cm^{-3}}\), and the glass at the interface has \(c_{\rm eq}=5.0\times10^{19}\ \mathrm{cm^{-3}}\). Hence

\[
\Omega=\frac{6.0-0.5}{280-0.5}=0.0197 .
\]

The anneal lasts 60 s at 1273 K. The diffusion coefficient \(D=4.0\ \mathrm{nm^2/s}\) is chosen so that crystals of nanometre size form in about a minute; it is not a measured diffusivity. From zero radius,

\[
R^2=2(4.0)(0.01968)(60)\ \mathrm{nm^2}=9.45\ \mathrm{nm^2},
\qquad R=3.07\ \mathrm{nm}.
\]

The growth speed at the end is \(\dot R=R/(2t)=3.07/120=0.026\ \mathrm{nm/s}\). The near-field time \(R^2/D\) is 2.4 s, against a growth time \(R^2/(D\Omega)=2t\) of 120 s.

The root of \(F(K)=\Omega\) is \(K=0.02375\), and the full solution gives \(R=3.38\) nm. Its \(R^2\) is 21 % larger than that of the simple law, and its radius 10 % larger. The first correction, \(\sqrt{\pi\Omega/2}=0.176\), supplies most of this excess. The next, \((3\pi/4-1)\Omega=0.027\), brings the sum to 0.203, against the full value 0.207.

At \(r=2R\) the stationary field has \(w/\Omega=0.500\), while the full solution has 0.596. The near-field formula of Remark 2 gives \(0.5\times1.176=0.588\), so it explains most of the difference. The stationary field would have to be cut off at 18.0 nm to conserve solute, close to \(\sqrt{Dt}=15.5\) nm.

### Remark 3: growth from a seed

A crystal must start from a nucleus. With \(R_0=0.80\) nm, the quasi-stationary law gives

\[
R=\sqrt{0.64+9.445}\ \mathrm{nm}=3.18\ \mathrm{nm}.
\]

The full diffusion simulation, started from this seed in uniform glass, gives 3.485 nm, or 10 % more. The two calculations differ only in the time dependence of the diffusion field, which the quasi-stationary law neglects. The initial build-up of the depleted region is part of it.

The sense of the initial effect can be seen by holding the radius at \(R_0\). Then \(rw\) obeys the one-dimensional diffusion equation, because

\[
\frac{\partial^2(rw)}{\partial r^2}
=r\left(\frac{\partial^2w}{\partial r^2}
+\frac2r\frac{\partial w}{\partial r}\right).
\]

The solution that is uniform at first and vanishes at \(R_0\) is

\[
w=\Omega\left[1-\frac{R_0}{r}
\operatorname{erfc}\frac{r-R_0}{2\sqrt{Dt}}\right].
\]

Differentiating both factors in the second term and setting \(r=R_0\) gives

\[
\left.\frac{\partial w}{\partial r}\right|_{R_0}
=\Omega\left(\frac1{R_0}+\frac1{\sqrt{\pi Dt}}\right).
\]

The second term is the excess over the stationary gradient. It is large for \(t\ll R_0^2/D\), which is 0.16 s here, and then decays slowly, as \(t^{-1/2}\).

### Remark 4: capillarity, attachment and neighbours

These effects are estimated with quasi-stationary fields. If the actual interface concentration is \(c_i\) and the concentration between crystals is \(c_f\), the steps of part (a) give

\[
R\dot R=D\,\frac{c_f-c_i}{c_s-c_i}.
\]

**Capillarity.** Adding one solute unit of volume \(v\) to a sphere raises its surface energy by \(\gamma v\,d(4\pi R^2)/d(4\pi R^3/3)=2\gamma v/R\), where \(\gamma\) is the interface energy. For a dilute solution the chemical potential contains \(k_BT\ln c\). Equilibrium with the curved surface therefore requires

\[
c_e(R)=c_{\rm eq}e^{\ell/R},\qquad \ell=\frac{2\gamma v}{k_BT}.
\]

With \(\gamma=2.0\ \mathrm{eV/nm^2}\), \(v=1/c_s=0.0357\ \mathrm{nm^3}\) and \(k_BT=0.110\) eV, \(\ell=1.30\) nm. Growth requires \(c_e<c_\infty\), hence a radius above

\[
R_c=\frac{\ell}{\ln(c_\infty/c_{\rm eq})}
=\frac{1.30}{\ln12}\ \mathrm{nm}=0.52\ \mathrm{nm}.
\]

The seed lies above this critical radius. Capillarity alone lowers its final radius from 3.18 to 3.03 nm.

**Finite attachment rate.** Let the net attachment flux be \(k(c_i-c_e)\), where \(k\) is a velocity. Equating it to the diffusion flux \(D(c_f-c_i)/R\) neglects terms of relative order \(c_i/c_s\). With \(\delta=D/k\), solving for \(c_i\) gives

\[
c_i=\frac{c_e+(\delta/R)c_f}{1+\delta/R},\qquad
c_f-c_i=\frac{c_f-c_e}{1+\delta/R}.
\]

Without capillarity or depletion, and again neglecting the small change of \(c_i\) in the denominator of the growth equation, \((R+\delta)\dot R=D\Omega\). Integration yields

\[
R^2-R_0^2+2\delta(R-R_0)=2D\Omega t .
\]

For \(R\ll\delta\) growth is linear in time; for \(R\gg\delta\) it is parabolic. With \(\delta=0.30\) nm, the final radius is 2.97 nm when the change of \(c_i\) in the denominator is retained. The left side is then \(8.17+1.30=9.47\ \mathrm{nm^2}\), within 0.3 % of the right side, \(9.45\ \mathrm{nm^2}\).

**Neighbours.** At a density of \(1.0\times10^{16}\ \mathrm{cm^{-3}}\), each crystal has a share of the volume equal to a sphere of radius \(R_{\rm cell}=28.8\) nm. Let \(\phi=(R/R_{\rm cell})^3\) be the crystallized fraction. In a mean-field description, with one concentration \(c_f\) for the remaining glass, conservation requires \(c_s\phi+c_f(1-\phi)=c_\infty\). Growth stops at \(c_f=c_{\rm eq}\), where \(\phi=\Omega\), so

\[
R_{\rm final}=R_{\rm cell}\,\Omega^{1/3}=7.8\ \mathrm{nm}.
\]

After 60 s this description gives a radius of 3.13 nm, a small reduction. How well this describes the effect depends on the arrangement of the crystals. For a regular array it overstates the effect, because \(\sqrt{Dt}=15.5\) nm is still below \(R_{\rm cell}\) and most of each neighbour's depletion has not yet arrived. For randomly placed crystals it does not overstate it. The average deficit that the neighbours produce at a given site is their number density times the total deficit per crystal, however far that deficit has spread, and this is essentially the mean-field depletion.

With all three effects present, the quasi-stationary radius is 2.78 nm, 13 % below the value of 3.18 nm. The finite-\(\Omega\) correction has the opposite sign and a similar size. The combined effects were not computed with the full diffusion field, so an accurate cancellation must not be assumed.

### Remark 5: flow caused by unequal volumes

Suppose a solute unit occupies 10 % more volume in the glass than in the crystal. The volume balance in Lemma 1 then gives \(\dot R-u=1.10\dot R\), so the glass moves inward with \(u=\beta\dot R\), \(\beta=-0.10\), at the interface. Farther out the velocity is \(\beta\dot R(R/r)^2\). Adding the transport term \(\beta\dot R(R/r)^2\,\partial c/\partial r\) to the left side of the diffusion equation changes the similarity equation to

\[
\frac{w''}{w'}=-\frac2x-Kx+\frac{\beta K}{x^2},
\qquad
w'\propto x^{-2}e^{-Kx^2/2-\beta K/x}.
\]

The glass consumed at the interface now brings in \((1-\beta)c_{\rm eq}\dot R\) solute units per area and time, so \(c_s-c_{\rm eq}\) in the interface balance is replaced by \(c_s-(1-\beta)c_{\rm eq}\). Numerical solution with these two changes raises \(R^2\) by 0.13 %, which is negligible here.

### The model beside a real memory layer

Hafnium silicate films can form nanometre-sized HfO₂ crystals when annealed near 1000 °C, and the example is set in that regime. Two of its choices limit its use for device films. The glass is very dilute; a silicate film can contain much more hafnium. Then \(\Omega\) is not small, and the glass may also separate without distinct nuclei. The table shows the first effect: at \(\Omega=0.1\), \(R^2\) is 1.6 times the simple value for that same \(\Omega\). The example also assumes a layer several times thicker than \(\sqrt{Dt}=15.5\) nm, with the crystal near its middle, whereas a charge-trap layer can be as thin as about 10 nm. A crystal midway between impermeable faces 10 nm apart is equivalent to a column of image crystals with that spacing. In the stationary field each of the two nearest images lowers the supply concentration by a fraction \(R/(10\ \mathrm{nm})\approx0.3\) of \(c_\infty-c_{\rm eq}\). This is only a rough estimate. The images weaken as growth slows, and the stationary sum over the whole column diverges logarithmically, so it must be cut off at a distance of order \(\sqrt{Dt}\). It indicates a growth rate reduced by tens of per cent, and the law for an unbounded matrix should not be used.

The radius is also sensitive to the anneal temperature. For an assumed activation energy of 5.0 eV, an anneal 10 K hotter multiplies \(D\) by 1.43. At fixed \(\Omega\) and time, the radius grown from zero increases by \(\sqrt{1.43}-1\), or about 20 %. At an operating temperature of 358 K, extrapolation of the same activation law reduces \(D\) by a factor of order \(10^{-51}\). The extrapolation is long, but within this model growth in service is negligible. The two assumed values do not form a realistic pair. \(D=4.0\ \mathrm{nm^2/s}\) at 1273 K with 5.0 eV implies a prefactor of \(2.5\times10^6\ \mathrm{cm^2/s}\), whereas a jump length squared times a vibration frequency is of order \(10^{-2}\ \mathrm{cm^2/s}\). For prefactors between \(10^{-2}\) and \(10^{2}\ \mathrm{cm^2/s}\), this \(D\) corresponds to 2.9 to 3.9 eV. The radius then gains 11 to 15 % per 10 K, and the factor at 358 K lies between about \(10^{-29}\) and \(10^{-40}\).

The continuum description is weakest at the start. The seed contains about 60 formula units, and the mean spacing of solute units in the glass, 1.2 nm, exceeds the seed radius. Early growth is then a sequence of random arrivals, and the smooth curve can at best describe an average over many crystals. Facets, elastic stress and a composition-dependent \(D\) are also left out, and their effect has not been estimated. The numerical output below lists the values used in this example.

## Values computed for the example and the checks

```
INPUTS (rough assumed values)
c_s, HfO2 units in crystal: 2.80e+22 cm^-3
c_inf, far glass: 6.00e+20 cm^-3
c_eq, glass at interface: 5.00e+19 cm^-3
D: 4.0 nm^2/s
anneal time: 60 s
anneal temperature: 1273 K
seed radius R0: 0.80 nm
interface energy: 2.0 eV/nm^2
attachment length: 0.30 nm
crystal number density: 1.0e+16 cm^-3
solute volume excess in glass: 10 %
activation energy of D: 5.0 eV
temperature of use: 358 K
GROWTH FROM ZERO RADIUS
Omega: 0.01968
R^2 = 2 D Omega t: 9.445 nm^2
R, simple law: 3.073 nm
dR/dt at end, simple law: 0.0256 nm/s
near-field time R^2/D: 2.36 s
growth time R^2/(D Omega): 120.0 s
K, full solution: 0.02375
R, full solution: 3.377 nm
R^2, full over simple: 1.2070
w/Omega at r=2R, full: 0.5964
w/Omega at r=2R, stationary: 0.5000
deficit cut-off radius: 17.98 nm
sqrt(D t): 15.49 nm
K/Omega: simulation, full solution, first-order expansion
Omega=0.10000: 1.5976, 1.5976, 1.3963
Omega=0.01968: 1.2070, 1.2070, 1.1758
Omega=0.00200: 1.0588, 1.0589, 1.0560
GROWTH FROM THE SEED, RADIUS AT END OF ANNEAL
quasi-stationary: 3.176 nm
full diffusion simulation: 3.485 nm
with capillarity: 3.026 nm
with slow attachment: 2.968 nm
with depletion by neighbours: 3.134 nm
with these three together: 2.776 nm
OTHER LIMITS
capillary length: 1.302 nm
critical radius: 0.524 nm
cell radius per crystal: 28.79 nm
final radius set by solute supply: 7.77 nm
flow, change of R^2: 0.131 %
D factor for 10 K hotter: 1.427
D(use)/D(anneal), extrapolated: 2.6e-51
mean solute spacing: 1.19 nm
HfO2 units in seed: 60
```
